\section*{How long a simulation gives the mean squared dipole to one percent}

\section{What symmetry and dimensions fix}

Let $\mathbf M(t)$ be the total dipole of a simulated sample in equilibrium, and let
\begin{equation}
A=\frac1T\int_0^T|\mathbf M(t)|^2\,dt
\end{equation}
be the estimate of $\langle|\mathbf M|^2\rangle$ from a run of length $T$. Suppose that symmetry makes the mean dipole zero and the three components equivalent, each with variance $s^2$, and that the fluctuations have one correlation time $\tau$. The relative standard error $\delta$ of $A$ is a pure number. The dipole scale $s$ cancels from it, so $\delta$ can depend on $T/\tau$ alone. When $T\gg\tau$, the run consists of many nearly independent stretches, and the variance of an average over them falls as $1/T$. Therefore
\begin{equation}
\delta^2\simeq K\,\frac{\tau}{T},\qquad T\simeq\frac{K\tau}{\delta^2}.
\label{form}
\end{equation}
The number $K$ depends on the statistics. For Gaussian, independent components with correlation $c(t)=e^{-t/\tau}$ it is $2/3$, so one percent requires about $6700\,\tau$. Here $\tau$ belongs to the total dipole, not to a single local dipole, and equilibration time is extra.

\section{The correlation of the square}

Take one component $x$. Because $x(0)$ and $x(t)$ are jointly Gaussian with correlation $c$, we may write
\begin{equation}
x(t)=c\,x(0)+\sqrt{1-c^2}\,y,
\end{equation}
where $y$ is Gaussian, has variance $s^2$ and is independent of $x(0)$. On squaring, the cross term averages to zero because it is odd in $y$. With $\langle x^4\rangle=3s^4$,
\begin{align}
\langle x^2(0)x^2(t)\rangle
&=c^2\langle x^4\rangle+(1-c^2)\langle x^2\rangle\langle y^2\rangle\nonumber\\
&=3c^2s^4+(1-c^2)s^4=s^4(1+2c^2).
\end{align}
Subtracting $\langle x^2\rangle^2=s^4$ leaves $2s^4c^2$. Independent components add their covariances, so
\begin{equation}
\mathrm{Cov}\big(|\mathbf M(0)|^2,|\mathbf M(t)|^2\big)=6s^4c(t)^2=6s^4e^{-2t/\tau}.
\label{cov}
\end{equation}
The square forgets its past twice as fast as the dipole. At $t=0$ the variance is $6s^4$; divided by $\langle|\mathbf M|^2\rangle^2=9s^4$, it gives a relative variance of $2/3$ for a single reading.

\section{Leading term and first correction}

The variance of $A$ is a double time integral of the covariance. Pairs of times separated by $t$ occupy a length $T-t$, and the two time orders give a factor 2:
\begin{equation}
\delta^2=\frac{2}{T^2}\int_0^T(T-t)\,\frac23e^{-2t/\tau}\,dt.
\end{equation}
With $a=2/\tau$, the two parts of the integral are
\begin{align}
T\int_0^Te^{-at}dt&=\frac{T}{a}\left(1-e^{-aT}\right),\\
\int_0^Tt\,e^{-at}dt&=\frac{1-e^{-aT}}{a^2}-\frac{T}{a}e^{-aT}.
\end{align}
In their difference the terms $Te^{-aT}/a$ cancel, leaving $T/a-(1-e^{-aT})/a^2$. Hence
\begin{equation}
\delta^2=\frac{2\tau}{3T}\left[1-\frac{\tau}{2T}\left(1-e^{-2T/\tau}\right)\right].
\label{full}
\end{equation}

For a long run, set $X=T/\tau$ and $X_0=2/(3\delta^2)$. Dropping the exponential turns \eqref{full} into
\begin{equation}
X=X_0\left(1-\frac1{2X}\right)=X_0-\frac12+O(X_0^{-1}).
\end{equation}
The first correction shortens the run by half a correlation time for any target tight enough that $X_0\gg1$; for loose targets the shortening is larger, $0.65\,\tau$ at $\delta=0.5$. For $\delta=0.01$,
\begin{equation}
X_0=\frac{2}{3\times10^{-4}}=6666.7,\qquad X=6666.2 .
\end{equation}

In the opposite limit, $X\ll1$, we have $(1-e^{-2X})/(2X)=1-X+\tfrac23X^2-\dots$, so the bracket in \eqref{full} is $X-\tfrac23X^2$ and
\begin{equation}
\delta^2=\frac23\left(1-\frac{2X}{3}+\dots\right).
\end{equation}
Such a run is worth little more than one reading. In the long limit, comparing $\delta^2=(2/3)/X$ with the single-reading value $2/3$ shows that the run is worth $T/\tau$ independent readings.

With one component instead of three, the relative variance of a reading is $2$, and one percent needs $20000\,\tau$. Giving $|\mathbf M|^2$ the decay time $\tau$ instead of $\tau/2$ would wrongly yield $13333\,\tau$. One percent here means one standard error; if two standard errors must fit within one percent, $\delta$ is halved and the run is four times longer.

In 1000 simulated Gaussian trajectories of the predicted length, stored at intervals of $0.25\,\tau$, the relative standard error was $1.023\%$. The storage formula of the next section gives $1.010\%$ for that interval. A spread found from 1000 runs is itself uncertain by about $1/\sqrt{2000}$, or $2.2\%$ of its value, so the measured value agrees with $1.010\%$ and cannot be told from $1\%$.

\section{Stored readings and the sample mean}

If the dipole is stored at intervals $\Delta$, there are $N=T/\Delta$ readings. Neighbouring squares have correlation $q=e^{-2\Delta/\tau}$. For large $N$, summing over both signs of the lag gives
\begin{equation}
\delta^2=\frac{2}{3N}\left(1+2\sum_{k=1}^{\infty}q^k\right)
=\frac{2}{3N}\,\frac{1+q}{1-q}
=\frac{2\Delta}{3T}\coth\frac{\Delta}{\tau}.
\end{equation}
Since $z\coth z=1+z^2/3+\dots$, storing at $\Delta=0.1\,\tau$ lengthens the run by only $0.33\%$.

Some estimates subtract $|\overline{\mathbf M}|^2$, the square of the run's own mean dipole. The double integral used above, now with covariance $3s^2e^{-t/\tau}$, gives
\begin{equation}
\frac{\langle|\overline{\mathbf M}|^2\rangle}{3s^2}
=\frac{2\tau}{T}\left[1-\frac{\tau}{T}\left(1-e^{-T/\tau}\right)\right].
\end{equation}
The subtraction therefore biases the result downward by about $2\tau/T$. This is $0.030\%$ at full length, but $3.92\%$ at $50\,\tau$. When symmetry makes the mean zero, no subtraction is needed.

\section{A box of paraelectric barium titanate}

The squared dipole matters because it gives the dielectric strength $\Delta\varepsilon$, the part of the relative permittivity due to $\mathbf M$. With conducting boundaries, a macroscopic field $E$ along $x$ adds $-M_xE$ to the energy, and the Gaussian weight becomes
\begin{equation}
\exp\left(-\frac{M_x^2}{2s^2}+\frac{M_xE}{kT_{\rm K}}\right)
\propto\exp\left[-\frac{(M_x-s^2E/kT_{\rm K})^2}{2s^2}\right],
\end{equation}
where $T_{\rm K}$ is the temperature. The mean dipole is $s^2E/kT_{\rm K}$. Dividing by $\varepsilon_0VE$ and using $\langle|\mathbf M|^2\rangle=3s^2$,
\begin{equation}
\Delta\varepsilon=\frac{\langle|\mathbf M|^2\rangle}{3\varepsilon_0VkT_{\rm K}}.
\end{equation}
At fixed volume and temperature, $\Delta\varepsilon$ has the same relative error as $\langle|\mathbf M|^2\rangle$.

Cubic BaTiO$_3$ suits the estimate because its symmetry supplies the zero mean and the three equivalent components. Take $12\times12\times12$ cells of edge $0.4$ nm, so $V=110.6$ nm$^3$, at 450 K. Rough inputs are $\Delta\varepsilon=2000$ and $\tau=1$ ps. The rms polarization of one component is
\begin{equation}
P_s=\frac sV=\sqrt{\frac{\varepsilon_0\Delta\varepsilon\,kT_{\rm K}}{V}}
=3.15\ \mu\mathrm{C/cm^2},
\end{equation}
and the rms total dipole is about 1810 D. The required run is
\begin{equation}
T=6667\times1\ \mathrm{ps}=6.67\ \mathrm{ns},
\end{equation}
or 6.67 million steps of 1 fs. The result is then $\Delta\varepsilon=2000$ with a standard error of 20.

\section{Inertia}

Equation \eqref{cov} gives $6s^4c^2$ for any Gaussian correlation. If $c^2$ is integrable, the long-run result is
\begin{equation}
T=\frac{4}{3\delta^2}\int_0^\infty c(t)^2\,dt.
\end{equation}
An overdamped oscillator with slow time $\tau$ and fast time $\tau_f$ starts with $c(0)=1$ and $\dot c(0)=0$, which fixes
\begin{equation}
c(t)=\frac{\tau e^{-t/\tau}-\tau_fe^{-t/\tau_f}}{\tau-\tau_f}.
\end{equation}
Squaring and integrating term by term,
\begin{align}
\int_0^\infty c^2dt
&=\frac{1}{(\tau-\tau_f)^2}\left[\frac{\tau^3+\tau_f^3}{2}-\frac{2\tau^2\tau_f^2}{\tau+\tau_f}\right]\nonumber\\
&=\frac{\tau^2+3\tau\tau_f+\tau_f^2}{2(\tau+\tau_f)},
\end{align}
because the bracket over the common denominator $2(\tau+\tau_f)$ has numerator $(\tau-\tau_f)^2(\tau^2+3\tau\tau_f+\tau_f^2)$. Divided by $\tau/2$, this is $1+2\tau_f/\tau$ to first order in $\tau_f/\tau$. With the slow time held at 1 ps and a rough $\tau_f=0.05$ ps, the full expression raises the run to 7.32 ns, an increase of $9.8\%$.

\section{Departure from Gaussian statistics}

Let the free energy per volume contain additional terms $a_4P^4+a_6P^6$, taken as isotropic. In this section $s$, $\tau$ and $\Delta\varepsilon$ denote the values that the Gaussian part alone would give; the added terms change the actual ones. With $\mathbf r=\mathbf M/s$ and time in units of $\tau$, overdamped motion at fixed mobility has
\begin{equation}
u=\frac{r^2}{2}+g_4r^4+g_6r^6,\qquad
L=\nabla^2-\nabla u\cdot\nabla,
\end{equation}
where $u$ is the free energy over $kT_{\rm K}$ and $L$ generates the time evolution of averages. Also,
\begin{equation}
g_4=\frac{Va_4P_s^4}{kT_{\rm K}}=\frac{a_4(\varepsilon_0\Delta\varepsilon)^2kT_{\rm K}}{V}.
\end{equation}

Put $h=r^2-\langle r^2\rangle$ and solve $-L\phi=h$. The integrated covariance is $Q=\int_0^\infty\langle h(0)h(t)\rangle dt=\langle h\phi\rangle$, and $T\delta^2=2Q/\langle r^2\rangle^2$. Integration by parts with weight $e^{-u}$ gives $\langle\chi h\rangle=\langle\nabla\chi\cdot\nabla\phi\rangle$, so for any trial function $\chi$
\begin{equation}
2\langle\chi h\rangle-\langle|\nabla\chi|^2\rangle=Q-\langle|\nabla(\chi-\phi)|^2\rangle.
\end{equation}
The Gaussian solution is $\phi=r^2/2$. Used as $\chi$, it makes an error of second order in $g_4,g_6$. To first order, then,
\begin{equation}
Q=\langle r^4\rangle-\langle r^2\rangle^2-\langle r^2\rangle .
\end{equation}
The Gaussian moments of $r^2,r^4,\dots,r^{10}$ are $3,15,105,945,10395$. The first-order change of an average is minus its covariance with $g_4r^4+g_6r^6$:
\begin{align}
d\langle r^2\rangle&=-60g_4-630g_6,\\
d\langle r^4\rangle&=-720g_4-8820g_6,\\
dQ&=d\langle r^4\rangle-7\,d\langle r^2\rangle=-300g_4-4410g_6.
\end{align}
Since $Q=3$ and $\langle r^2\rangle=3$ at zeroth order,
\begin{equation}
\frac{dT}{T}=\frac{dQ}{3}-\frac{2\,d\langle r^2\rangle}{3}=-60g_4-1050g_6.
\end{equation}
The coefficients are large because they are built from high Gaussian moments, so even a small $g_4$ matters.

For rough magnitudes $|a_4|=2\times10^8$ J\,m$^5$/C$^4$ and $a_6=3\times10^9$ J\,m$^9$/C$^6$, $|g_4|=3.52\times10^{-3}$ and $g_6=5.26\times10^{-5}$. First order gives $-27\%$ for positive $a_4$ and $+16\%$ for negative $a_4$. Numerical solution for $\phi$ gives 5.42 ns and 7.98 ns, or $-19\%$ and $+20\%$. First order thus finds the sign and rough size, while higher orders shift the result by several percentage points. The dipole correlation time, taken as $\int_0^\infty c(t)\,dt$, also changes, to 0.933 and 1.068 ps; measured in these times, the runs are about 5800 and 7500.

\section{The real material}

BaTiO$_3$ is cubic above roughly 400 K, with a permittivity in the thousands not far above the transition. The inputs lie in that regime, but $\tau$ is known here only as an order of magnitude, and $T$ is proportional to it. For a cubic quartic term $a_{11}\sum_iP_i^4+a_{12}\sum_{i<j}P_i^2P_j^2$, the average over directions gives $a_4=(3a_{11}+a_{12})/5$, so the sign of $a_{11}$ alone does not settle that of $a_4$. The sign is not determined here, and both are kept as trial cases. With the trial coefficients, non-Gaussian statistics move the run length by about $20\%$, against $9.8\%$ from inertia, but this order rests on the inputs. If $a_{11}<0<a_{12}$, the directional average partly cancels and $|a_4|$ can be several times smaller than assumed; $|a_4|=5\times10^7$ J\,m$^5$/C$^4$ gives a first-order quartic shift of only $5\%$. Conversely, $\tau_f=0.1$ ps raises the inertial shift to $19\%$. Which effect is larger in the real material is not determined here. At fixed $a_4$ and temperature, $g_4$ grows as $\Delta\varepsilon^2/V$, so the quartic term is stronger for a larger dielectric strength and weaker in a larger box. Cubic anisotropy, strain, nonuniform modes and the dependence of $\Delta\varepsilon$ and $\tau$ on box size are not included. In the ferroelectric phase the zero-mean, three-component model no longer applies. For the cubic box, $6700\,\tau$ is a planning estimate, to be used with the $\tau$ measured in the run itself. If the measured $c(t)$ is not a single exponential, the Gaussian estimate uses $2\int_0^\infty c(t)^2\,dt$ in place of $\tau$. A measured time does not absorb non-Gaussian statistics: in the two trial cases the run still differs from $6700$ measured correlation times by $-13\%$ and $+12\%$. The numerical output below lists the values used.

\section*{Values computed for the example and the checks}
\begin{verbatim}
GENERAL RESULT
target relative standard error: 1.0 %
relative variance of one reading: 0.6667
run length, long-run formula: 6666.7 tau
run length, finite-run formula: 6666.2 tau
run length, one component only: 20000 tau
run length if |M|^2 wrongly decays with tau: 13333 tau
SIMULATED GAUSSIAN TRAJECTORIES
full-length runs: 1000
measured relative standard error: 1.023 %
short-run length: 50 tau, runs: 8000
short-run relative variance, measured: 0.01337
short-run relative variance, formula: 0.01320
short-run subtraction bias, measured: -3.97 %
short-run subtraction bias, formula: -3.92 %
EXAMPLE: CUBIC BaTiO3, ROUGH MODEL PARAMETERS
temperature: 450 K
dielectric strength: 2000
dipole correlation time: 1.0 ps
cells per side: 12, cell edge: 0.4 nm
box volume: 110.6 nm^3
rms total dipole: 1811 D
rms polarization per component: 3.15 uC/cm2
field in response test: 0.01 MV/cm
dielectric strength from response test: 2000.00
required run: 6.67 ns
time step: 1.0 fs
number of steps: 6.67 million
standard error of dielectric strength: 20
EFFECTS LEFT OUT OF THE SIMPLE ESTIMATE
storage interval: 0.1 ps
added run length from storage interval: 0.33 %
mean-subtraction bias at full length: -0.030 %
fast inertial time: 0.05 ps
run length with inertia: 7.32 ns
change from inertia: 9.8 %
quartic coefficient, magnitude: 2.0e+08 J m^5/C^4
sextic coefficient: 3.0e+09 J m^9/C^6
reduced quartic and sextic terms: 3.52e-03, 5.26e-05
positive quartic: change of mean square: -6.8 %
positive quartic: dipole correlation time: 0.933 ps
positive quartic: run length: 5.42 ns
positive quartic: run length in altered correlation times: 5811
negative quartic: change of mean square: 6.8 %
negative quartic: dipole correlation time: 1.068 ps
negative quartic: run length: 7.98 ns
negative quartic: run length in altered correlation times: 7469
largest basis shift, 5 to 7 functions: 0.00000 %
\end{verbatim}
